# LO-phonon statistical factors at the Fermi level

An electron in a heavily doped GaAs channel at 300 K can absorb a longitudinal optical (LO) phonon with Bose weight $N=0.3306$, or emit one with weight $N+1=1.3306$. Emission is favoured by a factor of four. Yet for a state at the Fermi level, once the Pauli principle is included, both statistical factors come out as 0.5296. What removes the factor of four, and what fixes the common value?

The phonon energy here is 0.036 eV and $k_BT=0.02585$ eV. Algebra is in atomic units, so $\omega$ denotes both the phonon's frequency and its energy. Define

$$x=\frac{\omega}{k_BT},\qquad N=\frac{1}{e^x-1},\qquad f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1}.$$

"Fermi level" means the chemical potential $\mu$ at the temperature in question. In the example $x=0.036/0.02585=1.393$.

## 1. Two electron states and one phonon mode

Take a state $a$ at energy $E$, with occupation $F$, and a state $b$ at $E+\omega$, with occupation $f_b$. The coupling is weak, so transitions follow the golden rule, and the averages over electrons and phonons factorize.

An electron leaves $a$ by absorbing a phonon. This needs $a$ full and $b$ empty, and the squared phonon matrix element averages to $N$. The reverse process, from $b$ to $a$, emits a phonon; it needs $b$ full and $a$ empty, and carries $N+1$. Both share the same squared coupling, because the interaction is Hermitian. Per unit of that coupling, the net flow into $a$ is

$$J_+=(N+1)f_b(1-F)-N(1-f_b)F .$$

Now disturb $F$ slightly and hold everything else in equilibrium. The excess decays with the coefficient

$$S_+=-\frac{dJ_+}{dF}=(N+1)f_b+N(1-f_b)=N+f_b .$$

The terms $\pm Nf_b$ have cancelled. This coefficient is what "Pauli-corrected statistical factor" will mean here. It contains two processes: an added electron can leave, and it also blocks electrons that would otherwise have arrived.

For the emission channel the partner $c$ lies at $E-\omega$. Electrons leave $a$ by emission and return by absorption:

$$J_-=Nf_c(1-F)-(N+1)(1-f_c)F,$$

$$S_-=Nf_c+(N+1)(1-f_c)=N+1-f_c .$$

**Limit: an almost empty band.** With $f_b,f_c\to0$, the factors return to $N$ and $N+1$. The factor of four is therefore a property of dilute electrons. In a filled region, $f_b,f_c\to1$, they become $N+1$ and $N$: the roles are exchanged, as they should be for a hole, which loses energy by moving up the electron energy scale and so emits a phonon on the way to the upper partner. The Fermi level lies midway between these two cases, which already suggests equality there.

## 2. The same factor as a blocked rate

The Pauli correction can also be written as a ratio, and a factor of two depends on its denominator. In equilibrium $F=f(E)\equiv f_a$ and the net flow vanishes. To see that this holds, write $y=(E-\mu)/k_BT$ and use

$$\frac{f_a}{1-f_a}=e^{-y},\qquad \frac{f_b}{1-f_b}=e^{-y-x},\qquad \frac{N+1}{N}=e^x .$$

The product of the last two is the first, so

$$(N+1)f_b(1-f_a)=N(1-f_b)f_a .$$

Solve this for $(N+1)f_b$ and insert it in $S_+$:

$$S_+=N(1-f_b)\left[1+\frac{f_a}{1-f_a}\right]=\frac{N(1-f_b)}{1-f_a}.$$

For emission, balance reads $Nf_c(1-f_a)=(N+1)(1-f_c)f_a$, and the same substitution gives

$$S_-=\frac{(N+1)(1-f_c)}{1-f_a}.$$

The numerators are one-way factors: phonon weight times the chance that the final state is empty. The denominator accounts for the blocked return flow.

**Limit: a state far above $\mu$.** There $f_a\to0$, the denominator tends to one, and the decay coefficient and the one-way factor agree. At $\mu$ the denominator is $1/2$, and they differ by two.

## 3. The state at the Fermi level

Set $E=\mu$. The partner occupations are

$$f_b=\frac{1}{e^x+1},\qquad f_c=\frac{1}{e^{-x}+1}=\frac{e^x}{e^x+1},$$

so $1-f_c=f_b$. A state one phonon below $\mu$ is as likely to be empty as a state one phonon above is to be full. Therefore

$$S_-=N+(1-f_c)=N+f_b=S_+ .$$

Adding the two fractions gives the common value:

$$S_\pm=\frac{1}{e^x-1}+\frac{1}{e^x+1}=\frac{2e^x}{e^{2x}-1}=\frac{2}{e^x-e^{-x}}=\frac{1}{\sinh x}.$$

The third form follows on dividing numerator and denominator by $e^x$.

In the example $f_b=0.199$ and $f_c=0.801$. Hence $S_+=0.3306+0.199=0.5296$, and $S_-$ is the same. The one-way factors show how the factor of four disappears. Absorption has the small phonon weight but a mostly empty final state, $0.3306\times0.801=0.2648$. Emission has the large weight but a mostly full final state, $1.3306\times0.199=0.2648$. The ratio of phonon weights is $e^x$, and the ratio of final-state vacancies is $e^{-x}$. Without the denominator $1-f_a=1/2$, the common value is thus $1/(2\sinh x)$, so a one-way factor must be divided by $1-f_a$ to give the decay coefficient.

**Limit: high temperature.** For small $x$,

$$N=\frac1x-\frac12+\frac{x}{12}+\dots,\qquad f_b=\frac12-\frac{x}{4}+\dots,$$

and the halves cancel in the sum:

$$S_\pm=\frac1x-\frac{x}{6}+\dots$$

The leading term is the classical phonon number $k_BT/\omega$. At $x=1.393$ the two terms give 0.486, which is 8% below the full value, so room temperature is not deep in the classical regime for this phonon.

**Limit: low temperature.** For large $x$, both $N$ and $f_b$ tend to $e^{-x}$, so $S_\pm\to2e^{-x}$. Absorption freezes out for lack of phonons, emission for lack of empty states. At 77 K, with the phonon energy unchanged, $x=5.425$ and $1/\sinh x=0.008806$, sixty times less than at 300 K. Spontaneous emission does not survive cooling for a state at $\mu$, although it does for an electron well above $\mu$.

## 4. Moving away from the Fermi level

For general $y$,

$$S_+(y)=N+\frac{1}{e^{x+y}+1},\qquad S_-(y)=N+\frac{1}{e^{x-y}+1},$$

where the second uses $1-1/(e^{y-x}+1)=1/(e^{x-y}+1)$. The two are mirror images, $S_-(y)=S_+(-y)$, and cross at $y=0$. Since

$$\frac{d}{du}\frac{1}{e^u+1}=-\frac{e^u}{(e^u+1)^2}=-\frac{1}{4\cosh^2(u/2)},$$

their slopes there are

$$S'_\pm(0)=\mp\frac{1}{4\cosh^2(x/2)} .$$

The slopes cancel in the sum. To see whether the sum has a minimum, put its electron part over a common denominator:

$$\frac{1}{e^{x+y}+1}+\frac{1}{e^{x-y}+1}
=\frac{2+2e^x\cosh y}{e^{2x}+1+2e^x\cosh y}
=\frac{\cosh y+e^{-x}}{\cosh y+\cosh x}.$$

The last form comes from dividing by $2e^x$. Its derivative with respect to $\cosh y$ is

$$\frac{\cosh x-e^{-x}}{(\cosh y+\cosh x)^2}=\frac{\sinh x}{(\cosh y+\cosh x)^2}>0 .$$

Because $\cosh y$ is smallest at $y=0$, the summed factor has its minimum at $\mu$, where it equals $2/\sinh x$.

**Limit: large $|y|$.** The electron part tends to one and the sum to $2N+1$, as for dilute electrons or dilute holes.

The numbers show how local the equality is. One $k_BT$ above $\mu$, the absorption factor has dropped to 0.4143 and the emission factor has risen to 0.7337. Their sum is 1.148, against 1.059 at $\mu$ and 1.661 far away. Over that first $k_BT$ the absorption factor changes by $-22\%$ and the emission factor by $+39\%$ of their value at $\mu$, but their sum by only $+8\%$.

## 5. Electrons hotter than the lattice

A channel under bias heats its electrons. Suppose they keep a Fermi distribution, at temperature $T_e$, while the phonons stay at $T$. The decay coefficients of section 1 did not use a common temperature. At $E=\mu$ the symmetry $1-f_c=f_b$ also survives, so

$$S_+=S_-=N(T)+f_b(T_e),\qquad f_b(T_e)=\frac{1}{e^{\omega/k_BT_e}+1}.$$

The factors remain equal, but they are no longer $1/\sinh x$. For $T_e=400$ K and $T=300$ K, $\omega/k_BT_e=1.393\times300/400=1.044$, so $f_b=0.260$ and both coefficients are $0.3306+0.260=0.591$.

The ratio forms of section 2 relied on detailed balance, which is now lost. With $f_a=1/2$ they give

$$2N(1-f_b)=0.489,\qquad 2(N+1)f_b=0.693$$

for absorption and emission. They split, and their mean is $N(1-f_b)+(N+1)f_b=N+f_b=0.591$, the decay coefficient. The excess of emission means that hot electrons give energy to the lattice.

**Limit: $T_e\to T$.** Then $(N+1)f_b=N(1-f_b)$ again, and all the forms merge into $1/\sinh x$.

## 6. From one pair of states to a band

Equal statistical factors do not imply equal rates, since the two channels reach different final states. Take a parabolic band of mass $m$ with its edge at zero energy, and a dispersionless LO mode. Emission from $\mu$ then requires $\mu>\omega$.

The coupling follows from electrostatics. Let a static charge with Fourier component $\rho_q$ displace the oscillator of wave vector $q$ through a coupling $M_q$. Completing the square lowers the energy by $|M_q|^2|\rho_q|^2/\omega$. This must equal the fall in electrostatic energy when the lattice is allowed to respond, that is, when the permittivity goes from its high-frequency value $\varepsilon_\infty$ to its static value $\varepsilon_s$. In a volume $V$,

$$\frac{|M_q|^2}{\omega}=\frac{1}{2V}\frac{4\pi}{q^2}C,\qquad C=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},$$

so $|M_q|^2=2\pi\omega C/(Vq^2)$, the Fröhlich coupling.

All partners in one channel have the same energy, so $S_\pm$ comes out of the sum. Let $\theta$ be the angle between $\mathbf k$ and $\mathbf q$, where $\mathbf k+\mathbf q$ is the final wave vector. The golden rule gives

$$W_\pm=S_\pm\,2\pi\int\frac{2\pi q^2\,dq\,d\cos\theta}{(2\pi)^3}\,\frac{2\pi\omega C}{q^2}\,
\delta\!\left(\frac{kq\cos\theta}{m}+\frac{q^2}{2m}\mp\omega\right).$$

The numerical prefactors multiply to one. The angular integral of the delta function is $m/(kq)$ wherever energy can be conserved, which is for $q$ between $|k'-k|$ and $k'+k$, with $k'^2=k^2\pm2m\omega$. Therefore

$$W_\pm=\omega C\frac mk S_\pm L_\pm,\qquad
L_\pm=\ln\frac{k'+k}{|k'-k|}=\ln\frac{(k'+k)^2}{2m\omega}.$$

With $r=\mu/\omega$, $k=\sqrt{2m\omega r}$ and $k'=\sqrt{2m\omega(r\pm1)}$, this becomes

$$L_\pm=2\ln\left(\sqrt r+\sqrt{r\pm1}\right),$$

or $L_+=2\,\mathrm{arsinh}\sqrt r$ and $L_-=2\,\mathrm{arcosh}\sqrt r$.

**Limits.** At $r\to1$ the emission logarithm vanishes: the statistical factor is still $1/\sinh x$, but the final states have run out. For $r\gg1$ both logarithms tend to $\ln 4r$ and the rates become equal.

For the example I take rough typical GaAs values, $m=0.067$, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, with $\mu=0.080$ eV above the band edge. Then $r=2.22$, $L_+=2.379$ and $L_-=1.908$. In atomic units $C=0.01422$, $\omega=0.001323$ and the velocity is $k/m=0.296$, so $\omega Cm/k=6.35\times10^{-5}$, or 2.63 ps$^{-1}$. Multiplying by 0.5296 and by each logarithm gives

$$W_+\approx3.3\ \mathrm{ps^{-1}},\qquad W_-\approx2.7\ \mathrm{ps^{-1}} .$$

The whole difference comes from $L_+/L_-=1.25$, which makes absorption 25% faster.

## 7. Level decay is not momentum loss

Mobility depends on how much forward momentum each event removes. The fraction lost is $1-\mathbf k\cdot\mathbf k'/k^2$. Using $q^2=k^2+k'^2-2\mathbf k\cdot\mathbf k'$, it becomes

$$1-\frac{\mathbf k\cdot\mathbf k'}{k^2}=\frac{q^2+k^2-k'^2}{2k^2}=\frac{q^2\mp2m\omega}{2k^2}.$$

Weighting the integral of $dq/q$ with this, and using $(k'+k)^2-(k'-k)^2=4kk'$, replaces $L_\pm$ by

$$P_\pm=\frac{k'}{k}\mp\frac{L_\pm}{2r}.$$

For absorption $P_+=1.204-0.535=0.669$, which is 0.281 of $L_+$. For emission $P_-=0.742+0.429=1.171$, which is 0.614 of $L_-$. For the unscreened coupling the order is reversed: absorption empties the level faster, but emission removes more momentum. Close to $r=1$ this fails, because $P_-$ vanishes there and $P_+$ does not. It also fails under the static screening of section 8, which cuts the small-$q$ term $\mp L_\pm/2r$ to about a third and gives 0.62 for absorption and 0.57 for emission. These weights still hold the partner states in equilibrium. A mobility calculation must solve for their disturbance too, because an LO event links different energies.

**Limit: $r\gg1$.** Both $P_\pm$ tend to one while $L_\pm$ grows as $\ln4r$, so the extra events counted by $L$ are small-angle ones.

## 8. The model beside a real channel

Integrating the parabolic density of states with the Fermi function numerically gives $2.0\times10^{18}$ cm$^{-3}$ for this $\mu$. At such a density the unscreened coupling is a poor assumption. In a static, long-wavelength estimate, the electrons divide $M_q$ by $1+q_s^2/q^2$, with $q_s^2=(4\pi/\varepsilon_\infty)\,\partial n/\partial\mu$ and $n$ the density; the screening length $1/q_s$ is about 4 nm. The logarithm is then replaced by

$$\int\frac{q^3\,dq}{(q^2+q_s^2)^2}=\frac12\left[\ln(q^2+q_s^2)+\frac{q_s^2}{q^2+q_s^2}\right]_{|k'-k|}^{k'+k},$$

which lowers the absorption rate to 0.36 and the emission rate to 0.34 of its unscreened value, about 1.2 and 0.9 ps$^{-1}$. This is an estimate and not a bound, because the electrons respond at finite $q$ and at the phonon frequency, not statically: the static Lindhard response gives 0.38 and 0.36, and the Lindhard response at the bare phonon frequency 0.40 and 0.38. Conduction-band nonparabolicity is a smaller matter. It can be modelled by $E(1+\alpha E)=k^2/2m$, with the two-band estimate $\alpha=(1-m)^2/E_g$. For a gap $E_g$ set to 1.42 eV, $\alpha$ is 0.61 eV$^{-1}$ and $\alpha\mu$ is 0.05; numerically, with the matching overlap of the initial and final Bloch functions included, each unscreened rate then changes by less than 5% if $\mu$ is held fixed. The density at that $\mu$ rises by about 11%, to $2.25\times10^{18}$ cm$^{-3}$, while the plasmon energy below falls only from 0.062 to 0.061 eV.

Screening of the coupling leaves the statistical factor alone, but a shift of the mode energy does not. The plasmon energy, $\omega_p=\sqrt{4\pi n/(\varepsilon_\infty m)}$, is 0.062 eV, comparable with the phonon's. At long wavelength the mixed modes are the zeros of the permittivity,

$$\frac{\Omega^2-\omega^2}{\Omega^2-\omega_T^2}-\frac{\omega_p^2}{\Omega^2}=0,\qquad \omega_T^2=\omega^2\frac{\varepsilon_\infty}{\varepsilon_s}.$$

Clearing the denominators gives a quadratic in $\Omega^2$,

$$\Omega^4-(\omega^2+\omega_p^2)\Omega^2+\omega_p^2\omega_T^2=0,$$

with roots at 0.032 and 0.064 eV. Nothing in sections 1 to 3 used the nature of the boson, so for each sharp mode in equilibrium absorption and emission still share one factor at $\mu$. Its value is $1/\sinh(\Omega/k_BT)$, which at the two long-wavelength energies would be 0.63 and 0.17, against 0.53 for the bare phonon. These numbers show how sensitive the factor is to the mode energy; they are not the factors for the rates above. An electron at $\mu$ can absorb a mode only if $q\ge|k'-k|$, which is $0.18k$ for the lower energy and $0.34k$ for the upper. At such $q$ the mode energies have shifted, and a mode that electrons can absorb is also damped by them, so it need not be sharp.

**Limit: low density.** As $\omega_p\to0$ the upper root returns to $\omega$ and the lower goes to zero, so the bare phonon is recovered.

Sharp levels are a further assumption. The two unscreened rates add to about 6.0 ps$^{-1}$, a level width of 0.004 eV. A rough mobility of 2500 cm$^2$/Vs corresponds, through $\tau=m\times\text{mobility}/e$, to $\hbar/\tau=0.007$ eV. That measures momentum loss, however, not the width of a level. Ionized donors scatter mostly through small angles, so they can broaden a level several times more than they relax its momentum, and a Born estimate with one screened donor per electron gives a width of about 0.016 eV. Electron-electron scattering, left out so far, gives about 0.005 eV on its own. The total width may therefore approach $k_BT=0.026$ eV, the scale on which the factors vary. The value $1/\sinh x$ is then only approximate for a state at $\mu$: averaging over a Lorentzian of full width 0.02 eV raises it by about 9%. The equality is sturdier: since $S_-(y)=S_+(-y)$, averaging both factors over a level broadened symmetrically about $\mu$ leaves them equal.
